# Ionisation-overheating instability and the contraction threshold of a glow

## Result

A glow burns between two cooled plates, with its electric field $E$ parallel to them. Ionisation is balanced by electron-ion recombination, and the pressure $p$ is constant. Let $k_i(E/N)$ be the ionisation rate coefficient, $N$ the gas number density and $\nu_i=Nk_i$ the ionisation frequency. Define

$$S=\frac{d\ln k_i}{d\ln(E/N)},\qquad s=\left(\frac{\partial\ln\nu_i}{\partial\ln T}\right)_{E,p}=S-1 .$$

When the electron balance is fast compared with the heat balance, a lateral temperature disturbance grows at the rate

$$\boxed{\gamma=(s+1)\frac{jE}{\rho c_pT}-\frac{\chi}{\Lambda^2}}$$

Here $j$ is the current density, $\rho c_p$ the heat capacity per volume at constant pressure, $\lambda$ the thermal conductivity, $\chi=\lambda/(\rho c_p)$ the thermal diffusivity and $\Lambda$ the diffusion length of the disturbance. The laterally uniform glow is stable against the disturbance if

$$jE<\frac{\lambda T}{(s+1)\Lambda^2},$$

and unstable if the inequality is reversed. This threshold holds for any ratio of the electron and thermal time scales.

## Premises

1. **Geometry.** The plates lie at $x=0$ and $x=d$ and are held at $T_w$. The field points along $z$, and nothing depends on $z$. The glow fills $0<y<w$ between thermally insulating side walls. The supply prescribes the total current.
2. **Charges.** The plasma is quasi-neutral and weakly ionised, with electron density $n$. The recombination coefficient $\beta$ is constant. Attachment and diffusive loss of charge are omitted. Charges are carried along when the gas expands.
3. **Current.** Electrons carry the current, and the product $\mu N$ of their mobility and the gas density is constant.
4. **Gas.** The gas is ideal, $N=p/(k_BT)$, with $p$ uniform and constant. All electrical power heats it locally, and $\lambda$ is constant.
5. **Average over the gap.** $T(y,t)$ is the mean temperature across the gap, and all rates are evaluated at it. The excess over $T_w$ has the profile $\sin(\pi x/d)$.

## Proof

### Step 1: the two balances

Write $X=n/N$ for the ionisation fraction and $\mathbf v$ for the gas velocity. The continuity equations are

$$\frac{\partial n}{\partial t}+\nabla\cdot(n\mathbf v)=Nk_in-\beta n^2,\qquad \frac{\partial N}{\partial t}+\nabla\cdot(N\mathbf v)=0 .$$

Inserting $n=NX$ in the first and using the second gives, along the motion of the gas,

$$\frac{dX}{dt}=NX\,(k_i-\beta X).\tag{1}$$

For the sine profile, $-\lambda\,\partial^2/\partial x^2$ multiplies the temperature excess by $\lambda(\pi/d)^2$. The mean heat loss to the plates is therefore $\lambda(T-T_w)/\Lambda_0^2$ with $\Lambda_0=d/\pi$, and

$$\rho c_p\frac{dT}{dt}=jE-\frac{\lambda(T-T_w)}{\Lambda_0^2}+\lambda\frac{\partial^2T}{\partial y^2}.\tag{2}$$

Since $j=en\mu E$, the power density is

$$jE=e(\mu N)XE^2.\tag{3}$$

### Step 2: the uniform steady state

Setting the time and $y$ derivatives to zero gives

$$X=\frac{k_i}{\beta},\qquad n=\frac{\nu_i}{\beta},\qquad jE=\frac{\lambda(T-T_w)}{\Lambda_0^2}.\tag{4}$$

At fixed $E$ and $p$, $E/N\propto T$. Hence $d\ln k_i=S\,d\ln T$, while $d\ln N=-d\ln T$. It follows that

$$\frac{dn}{n}=\frac{d\nu_i}{\nu_i}=(S-1)\frac{dT}{T}=s\,\frac{dT}{T}.$$

The mobility adds one power of $T$, so $jE\propto n\mu$ has the logarithmic slope $s+1=S$.

### Step 3: why the field stays fixed

In a quasi-static field $\nabla\times\mathbf E=0$. With no dependence on $z$, this makes $E_z$ uniform in $x$ and $y$. Consider disturbances

$$\frac{\delta T}{T}=\theta(t)\cos(qy),\qquad \frac{\delta X}{X}=\xi(t)\cos(qy),\qquad q=\frac{m\pi}{w},\quad m=1,2,\dots$$

They satisfy the insulating condition at the side walls. At fixed $E$, $\delta j/j=\delta X/X$, whose integral over $0<y<w$ vanishes. The prescribed total current is thus maintained with $\delta E=0$.

### Step 4: linearisation

The steady gas is at rest and uniform in $y$, so transport of $X$ and $T$ by the disturbed flow is of second order. In (1) the bracket vanishes in the steady state, and only its variation contributes:

$$\dot\xi=\nu_i(S\theta-\xi).\tag{5}$$

For (2), equation (3) gives $\delta(jE)=jE\,\xi\cos(qy)$. Dividing by $\rho c_pT$ yields

$$\dot\theta=a\xi-b\theta,\qquad a=\frac{jE}{\rho c_pT},\quad b=\frac{\chi}{\Lambda^2},\quad \frac1{\Lambda^2}=\left(\frac{\pi}{d}\right)^2+q^2.\tag{6}$$

### Step 5: growth rate

Solutions proportional to $e^{\gamma t}$ require

$$(\gamma+\nu_i)(\gamma+b)=\nu_iSa .$$

Both roots are real, because the discriminant is $(\nu_i-b)^2+4\nu_iSa>0$ for $S>0$. Their sum $-(\nu_i+b)$ is negative, so at most one root is positive. The larger root, written with the square root in the denominator, is

$$\gamma=\frac{2\nu_i(Sa-b)}{\nu_i+b+\sqrt{(\nu_i-b)^2+4\nu_iSa}}.\tag{7}$$

The denominator is positive, so $\gamma$ has the sign of $Sa-b$. This proves the threshold for any $\nu_i$. For $\nu_i\to\infty$ at fixed $a$, $b$ and $S$, the denominator tends to $2\nu_i$ and $\gamma\to Sa-b$, which is the boxed rate.

### Step 6: threshold in terms of the plate temperature

Let $G=\Lambda_0^2/\Lambda^2=1+(qd/\pi)^2$. Inserting the steady power (4) in $Sa>b$ turns the instability condition into

$$S\,\frac{T-T_w}{T}>G .$$

If $S\le G$, no steady state satisfies it, since $(T-T_w)/T<1$. If $S>G$, the glow is unstable above

$$T_c=\frac{S}{S-G}\,T_w,\qquad (jE)_c=\frac{\lambda T_w}{(S-G)\Lambda^2}.\tag{8}$$

Here $S$ is the slope at the steady state examined. The smallest $G$ belongs to $m=1$, so this mode sets the lowest threshold. In a growing mode $\xi$ and $\theta$ have the same sign, by (5). Current density therefore rises where the gas is hotter and falls where it is cooler, which is the onset of contraction. $\blacksquare$

## Illustration: hydrogen glow at 200 Torr

Take H₂ between plates at 300 K, with $d=$ 10 mm, $w=$ 100 mm and a power density of 1 W/cm³. The following parameters of the model are assumed:

| Assumed parameter | Value |
|---|---|
| Thermal conductivity $\lambda$ | 0.25 W/(m K) |
| Heat capacity per molecule at constant pressure | 3.5 $k_B$ |
| Constant $C$ in $k_i\propto\exp(-CN/E)$ | 4 × 10⁻¹⁵ V cm² |
| Reduced field $E/N$ | 2.5 × 10⁻¹⁶ V cm² |
| $\mu N$ | 10²² cm⁻¹ V⁻¹ s⁻¹ |
| Recombination coefficient $\beta$ | 2 × 10⁻⁶ cm³/s |
| Ambipolar diffusion coefficient $D_a$ | 40 cm²/s |

**Slope and threshold.** The assumed rate law gives $S=CN/E=$ 16.0, hence $s=$ 15.0. For $m=1$, $G=$ 1.01. Equation (8) gives $T_c=$ 320.2 K and $(jE)_c=$ 0.499 W/cm³ for a state with this slope.

**Operating state.** The heat balance (4) gives $T=$ 340.5 K. Both the temperature and the power density exceed their thresholds, so the uniform glow is unstable.

**Electron balance.** The field is $E=$ 1420 V/cm. Equation (3) then gives $n=$ 1.76 × 10⁹ cm⁻³ and $\nu_i=\beta n=$ 3520 s⁻¹. The omitted diffusive loss to the plates, $D_a/\Lambda_0^2=$ 395 s⁻¹, is 0.11 of the recombination loss.

**Growth.** The ideal gas has $\rho c_pT/p=$ 3.5. Heating contributes $(s+1)a=$ 171 s⁻¹ and conduction removes $b=$ 90.9 s⁻¹. The boxed formula gives $\gamma=$ 80.5 s⁻¹, and equation (7), with the finite $\nu_i$, gives 76.8 s⁻¹. In this model the disturbance grows by a factor $e$ in 13.0 ms.